# Kramers degeneracy of Bloch states

**Result.** For a spin-1/2 electron in a periodic crystal with time-reversal symmetry:

1. The levels at $-\mathbf k$ are those at $\mathbf k$, with the same multiplicities, and partner states have opposite spin expectation values.
2. Where $2\mathbf k$ is a reciprocal-lattice vector, every level has even multiplicity and its states form orthogonal pairs. There are 8 such points in three dimensions and 4 in two.
3. If the crystal also has inversion symmetry, every level has even multiplicity at every $\mathbf k$.

## Premises and conventions

The one-electron Hamiltonian acts on two-component spinors $\psi(\mathbf r)$:

$$H=\frac{\mathbf p^2}{2m}+V(\mathbf r)+\frac{\hbar}{4m^2c^2}\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p),\qquad \mathbf p=-i\hbar\nabla .$$

The potential $V$ is real, local and periodic. There is no magnetic field and no exchange field. At fixed $\mathbf k$ the levels are taken to be discrete, bounded below and of finite multiplicity.

For a lattice vector $\mathbf R$, the translation operator is $(t_{\mathbf R}\psi)(\mathbf r)=\psi(\mathbf r+\mathbf R)$. A Bloch state at $\mathbf k$ obeys

$$t_{\mathbf R}\psi=e^{i\mathbf k\cdot\mathbf R}\psi .$$

Since $e^{i\mathbf G\cdot\mathbf R}=1$ for every reciprocal-lattice vector $\mathbf G$, the labels $\mathbf k$ and $\mathbf k+\mathbf G$ mean the same thing. The inner product $\langle a|b\rangle$ of two states at the same $\mathbf k$ is the integral of $a^\dagger b$ over one unit cell. The integrand is periodic, so the choice of cell does not matter.

Time reversal is written $\Theta$, because T names a point of the zone below:

$$\Theta=UK,\qquad U=i\sigma_y=\begin{pmatrix}0&1\\-1&0\end{pmatrix},$$

where $K$ is complex conjugation.

## Step 1: properties of time reversal

**Its square.** The matrix $U$ is real, so $K$ passes through it:

$$\Theta^2=UKUK=U^2K^2=U^2=-1 .$$

**Its effect on inner products.** Conjugating both spinors conjugates the integral, and the unitary $U$ preserves it. Hence

$$\langle\Theta a|\Theta b\rangle=\langle a|b\rangle^*=\langle b|a\rangle. \tag{1}$$

**Its effect on operators.** Conjugation leaves $\mathbf r$ unchanged and reverses $\mathbf p$, because of the factor $i$ in $\mathbf p$. It also reverses $\sigma_y$ while leaving $\sigma_x$ and $\sigma_z$ unchanged. Then $U$ reverses $\sigma_x$ and $\sigma_z$, with which $\sigma_y$ anticommutes, and leaves $\sigma_y$ as it is. Together,

$$\Theta\mathbf r\Theta^{-1}=\mathbf r,\qquad \Theta\mathbf p\Theta^{-1}=-\mathbf p,\qquad \Theta\boldsymbol\sigma\Theta^{-1}=-\boldsymbol\sigma. \tag{2}$$

The kinetic term is quadratic in $\mathbf p$, and $V$ is real. The spin–orbit term contains one factor $\boldsymbol\sigma$ and one factor $\mathbf p$, so its two sign changes cancel. Therefore $\Theta H\Theta^{-1}=H$.

## Step 2: levels at k and −k

Let $\psi$ be a Bloch state at $\mathbf k$ with $H\psi=E\psi$. The energy is real, so

$$H\Theta\psi=\Theta H\psi=E\,\Theta\psi .$$

A translation commutes with $K$ and with the constant matrix $U$. Moving a phase through $\Theta$ conjugates it:

$$t_{\mathbf R}\Theta\psi=\Theta t_{\mathbf R}\psi=\Theta e^{i\mathbf k\cdot\mathbf R}\psi=e^{-i\mathbf k\cdot\mathbf R}\,\Theta\psi .$$

So $\Theta\psi$ is a Bloch state at $-\mathbf k$ with energy $E$. By (1), $\Theta$ maps an orthonormal basis of the eigenspace at $\mathbf k$ to an orthonormal set at $-\mathbf k$. The inverse $\Theta^{-1}=-\Theta$ maps back in the same way, so the two eigenspaces have equal dimension.

For the spin, (2) gives $\boldsymbol\sigma\Theta=-\Theta\boldsymbol\sigma$. With (1),

$$\langle\Theta\psi|\boldsymbol\sigma|\Theta\psi\rangle=-\langle\Theta\psi|\Theta\boldsymbol\sigma\psi\rangle=-\langle\boldsymbol\sigma\psi|\psi\rangle=-\langle\psi|\boldsymbol\sigma|\psi\rangle .$$

This is the content of the short form

$$E(\mathbf k,\mathbf s)=E(-\mathbf k,-\mathbf s),$$

where $\mathbf s$ is the spin expectation value of the state. The derivation does not require $\mathbf s$ to be a conserved quantum number. This proves the first part of the result.

## Step 3: a lemma on antiunitary maps

**Lemma.** Let $A$ map a finite-dimensional space $W$ to itself, be antilinear, and satisfy $\langle Aa|Ab\rangle=\langle b|a\rangle$ and $A^2=-1$. Then $\psi$ and $A\psi$ are orthogonal for every $\psi$ in $W$, and the dimension of $W$ is even.

*Orthogonality.* Put $a=\psi$ and $b=A\psi$ in the inner-product rule:

$$\langle A\psi|A^2\psi\rangle=\langle A\psi|\psi\rangle .$$

The left side is $-\langle A\psi|\psi\rangle$, because $A^2=-1$. A number equal to its own negative is zero, so $\langle A\psi|\psi\rangle=0$.

*Even dimension.* If $W$ contains a nonzero $\psi$, then $A\psi$ is nonzero as well, since $A$ preserves norms. The two vectors span a plane. Let $\phi$ in $W$ be orthogonal to both. Then $A\phi$ is also orthogonal to both, because

$$\langle A\phi|A\psi\rangle=\langle\psi|\phi\rangle=0,$$

$$\langle A\phi|\psi\rangle=-\langle A\phi|A(A\psi)\rangle=-\langle A\psi|\phi\rangle=0 .$$

Thus $A$ maps the orthogonal complement of the plane to itself, and the argument can be repeated there. Each round removes two dimensions. A remainder of dimension one is impossible, since it would have to contain two orthogonal nonzero vectors. Hence the dimension is even. ∎

## Step 4: points with 2k = G

The lemma needs a map from a space to itself, whereas $\Theta$ leads from $\mathbf k$ to $-\mathbf k$. The two labels agree when

$$\mathbf k=-\mathbf k+\mathbf G,\qquad\text{that is}\qquad 2\mathbf k=\mathbf G .$$

At such a point $\Theta$ maps each eigenspace of $H$ to itself. The lemma with $A=\Theta$ gives orthogonal pairs $\psi,\Theta\psi$ and an even multiplicity.

To count the points, let $\mathbf b_j$ be primitive reciprocal vectors in $d$ dimensions. The condition reads

$$\mathbf k=\tfrac12\sum_{j=1}^{d}n_j\mathbf b_j,\qquad n_j\ \text{integer}.$$

Changing one $n_j$ by 2 shifts $\mathbf k$ by a reciprocal-lattice vector, so $n_j=0$ and $n_j=1$ cover all cases. Two different choices of these values differ by half-integer multiples of some $\mathbf b_j$ and are therefore inequivalent. There are $2^d$ points: 8 for $d=3$ and 4 for $d=2$. This proves the second part.

There is a consequence for band connectivity. Sort the levels at each $\mathbf k$ in ascending order, counted with multiplicity. Even multiplicities at these points imply

$$E_1=E_2,\quad E_3=E_4,\quad\ldots$$

Bands $2j-1$ and $2j$ therefore meet at every point with $2\mathbf k=\mathbf G$, even if they are separate elsewhere.

## Step 5: adding inversion

Put the origin at an inversion centre, so that $V(-\mathbf r)=V(\mathbf r)$, and define $(P\psi)(\mathbf r)=\psi(-\mathbf r)$. Inversion reverses $\mathbf p$ and $\nabla V$ and leaves $\boldsymbol\sigma$ unchanged. Each term of $H$ is then invariant, so $PHP^{-1}=H$. Furthermore,

$$(t_{\mathbf R}P\psi)(\mathbf r)=\psi(-\mathbf r-\mathbf R)=e^{-i\mathbf k\cdot\mathbf R}(P\psi)(\mathbf r),$$

so $P$ also takes $\mathbf k$ to $-\mathbf k$. The product $P\Theta$ returns $\mathbf k$ to itself.

The operator $P$ acts on position alone and contains no complex number, so it commutes with $U$ and with $K$. With $P^2=1$,

$$(P\Theta)^2=P^2\Theta^2=-1 .$$

Because $P$ preserves inner products, $P\Theta$ obeys the same rule (1) as $\Theta$. It maps each eigenspace at fixed $\mathbf k$ to itself. The lemma with $A=P\Theta$ now applies at every $\mathbf k$, which proves the third part.

At a point with $2\mathbf k=\mathbf G$ both constructions are available, but they do not enforce a fourfold level. There $P$ maps the eigenspace to itself, and $P^2=1$, so $\psi$ can be chosen with $P\psi=\pm\psi$. Then

$$P\Theta\psi=\Theta P\psi=\pm\Theta\psi ,$$

which is the partner already found, up to a sign. The two partners have the same parity.

## Numerical illustration: Γ, L, X and T of a rhombohedral crystal

**The points.** Take a rhombohedral lattice, the lattice type of the bismuth setting, with primitive vectors $\mathbf a_1,\mathbf a_2,\mathbf a_3$ permuted by the threefold rotation. The reciprocal vectors satisfy $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$ and are permuted in the same way. The eight points of Step 4 fall into four sets, labelled by $(n_1,n_2,n_3)$:

- Γ: $(0,0,0)$, one point.
- L: $(1,0,0)$ and its permutations, three points.
- X: $(1,1,0)$ and its permutations, three points.
- T: $(1,1,1)$, one point.

**The model.** What follows is a model crystal with assumed structure and parameters, and its energies are not those of bismuth. Each cell has two sites, A and B, which inversion exchanges. Each site carries one real, s-like orbital with two spin states, and these basis states are orthonormal. The Bloch sums use the phase $e^{i\mathbf k\cdot\mathbf R}$ of the cell. With $\theta_j=\mathbf k\cdot\mathbf a_j$, the Hamiltonian in 2×2 spin blocks is

$$H(\mathbf k)=\begin{pmatrix}\Delta+\mathbf g\cdot\boldsymbol\sigma & f\\ f^* & -\Delta-\mathbf g\cdot\boldsymbol\sigma\end{pmatrix}.$$

Its entries are

$$f=t_1\sum_j e^{-i\theta_j}+t_2\sum_{i<j}e^{-i(\theta_i+\theta_j)},$$

$$\mathbf g=\lambda(\sin\theta_2-\sin\theta_3,\ \sin\theta_3-\sin\theta_1,\ \sin\theta_1-\sin\theta_2).$$

The assumed hopping energies are $t_1=$ 1.2 eV and $t_2=$ 0.8 eV, and the assumed spin–orbit energy is $\lambda=$ 0.3 eV. The site energies are $\pm\Delta$. Two cases are compared: $\Delta=0$ and an assumed $\Delta=$ 0.2 eV.

**Its symmetries.** Here $f^*(\mathbf k)=f(-\mathbf k)$, and $\mathbf g$ is odd in $\mathbf k$. Conjugating $H$ and applying $U$ to the spin reverses $\mathbf g\cdot\boldsymbol\sigma$, so the outcome is $H(-\mathbf k)$. This is time-reversal symmetry, and it holds for any $\Delta$. Exchanging A and B gives $H(-\mathbf k)$ when $\Delta=0$. A nonzero $\Delta$ breaks this inversion symmetry.

**Its levels.** In $H^2$ the products of diagonal and off-diagonal blocks cancel, leaving

$$H^2=|f|^2+(\Delta+\mathbf g\cdot\boldsymbol\sigma)^2 .$$

The matrix $\mathbf g\cdot\boldsymbol\sigma$, acting equally on both sites, commutes with $H$ and has eigenvalues $\eta|\mathbf g|$ with $\eta=\pm1$. For fixed spin state, $H$ is a traceless 2×2 matrix in the site space, so both signs of the root occur:

$$E=\pm\sqrt{|f|^2+(\Delta+\eta|\mathbf g|)^2}. \tag{3}$$

At Γ, L, X and T every $\theta_j$ is 0 or $\pi$. All the sines vanish, hence $\mathbf g=0$, and (3) no longer depends on $\eta$. Each sign gives one Kramers pair. Inserting the phases gives

$$f_\Gamma=3(t_1+t_2),\quad f_L=t_1-t_2,\quad f_X=-(t_1+t_2),\quad f_T=-3(t_1-t_2).$$

For comparison take Q, midway between the L point $(1,0,0)$ and the X point $(1,1,0)$. There $\theta=(\pi,\pi/2,0)$, which does not satisfy $2\mathbf k=\mathbf G$. The formulas give

$$f_Q=-t_2-it_1,\qquad |\mathbf g_Q|=\sqrt2\,\lambda .$$

The table lists the positive levels; the negative ones mirror them.

| Point | $\lvert f\rvert$ (eV) | $E$ for $\Delta=0$ (eV) | $E$ for $\Delta\neq0$ (eV) | Splitting for $\Delta\neq0$ (meV) |
|---|---|---|---|---|
| Γ | 6.00 | 6.00, twice | 6.00, twice | 0 |
| L | 0.400 | 0.400, twice | 0.447, twice | 0 |
| X | 2.00 | 2.00, twice | 2.01, twice | 0 |
| T | 1.20 | 1.20, twice | 1.22, twice | 0 |
| Q | 1.44 | 1.50, twice | 1.46 and 1.57 | 112 |

With inversion, the level at Q is double. Without it, the level splits by 112 meV, while the levels at Γ, L, X and T remain double.

**An explicit pair.** At L with $\Delta=0$, the upper level contains the state with coefficients $c=(1,0,1,0)/\sqrt2$ in the order A↑, A↓, B↑, B↓. Its partner is $\Theta c=(0,-1,0,-1)/\sqrt2$. The two are orthogonal, have opposite spin, and are both even under exchange of A and B.

**Removing time reversal.** Keep $\Delta=0$ and add an exchange term $J\sigma_z$ on both sites, with an assumed $J=$ 0.05 eV. By (2), this term changes sign under $\Theta$, although inversion leaves it unchanged. At L the levels become $\pm|f_L|\pm J$ with independent signs. The positive pair now lies at 0.350 eV and 0.450 eV, split by $2J=$ 100 meV. In this model inversion alone therefore does not protect the pair at L, whereas time reversal alone does.